**Premises and notation.** Heat flow is steady and source-free, with Fourier's law $\mathbf q=-k\nabla T$. An ellipsoid with semi-axes $a_1,a_2,a_3$ along $x_1,x_2,x_3$ has isotropic conductivity $k_p$; the surrounding matrix has isotropic conductivity $k_m$. Both are positive and constant; $k_p=0$ is taken as a limit. Temperature and normal heat flux are continuous at the interface. Far away the temperature gradient is uniform.

**Beside "use ellipsoidal coordinates": one coordinate is enough.** For a point outside the ellipsoid let $\lambda>0$ solve

$$\sum_j\frac{x_j^2}{a_j^2+\lambda}=1 .$$

The left side falls steadily from a value above 1 at $\lambda=0$ to zero, so there is one such root. The interface is $\lambda=0$. Write

$$h=\sum_j\frac{x_j^2}{(a_j^2+\lambda)^2},\qquad m=\sum_j\frac{x_j^2}{(a_j^2+\lambda)^3}.$$

Differentiating the defining equation once gives

$$\partial_j\lambda=\frac{2x_j}{(a_j^2+\lambda)h},\qquad |\nabla\lambda|^2=\frac4h .$$

Differentiating $2x_j/(a_j^2+\lambda)-h\,\partial_j\lambda=0$ again and summing over $j$ gives

$$\sum_j\frac{2}{a_j^2+\lambda}-\frac{4m}{h}-\left(\frac{4m}{h}-\frac{8m}{h}\right)-h\nabla^2\lambda=0 .$$

The terms in $m$ cancel, which leaves

$$\nabla^2\lambda=\frac2h\sum_j\frac1{a_j^2+\lambda}.$$

**Beside "the outer solution is": where the integral comes from.** Try $x_iF(\lambda)$. By the product rule,

$$\nabla^2(x_iF)=\frac{4x_i}{h}\left[F''+F'\left(\frac1{a_i^2+\lambda}+\frac12\sum_j\frac1{a_j^2+\lambda}\right)\right].$$

The bracket vanishes if $F'\propto 1/[(a_i^2+\lambda)\Delta(\lambda)]$ with $\Delta(s)=\sqrt{(s+a_1^2)(s+a_2^2)(s+a_3^2)}$. Choose the solution that vanishes at infinity:

$$F_i(\lambda)=\frac{a_1a_2a_3}{2}\int_\lambda^\infty\frac{ds}{(s+a_i^2)\Delta(s)},\qquad L_i\equiv F_i(0).$$

Far away $\lambda\sim r^2$ and $F_i\sim\lambda^{-3/2}$, so $x_iF_i$ decays as $r^{-2}$. The number $L_i$ is the depolarisation factor.

**Beside "the inner gradient is uniform": match and check.** Let the remote gradient be $G$ along axis $i$, and take

$$T_{\rm in}=g\,x_i,\qquad T_{\rm out}=G\,x_i-C\,x_iF_i(\lambda).$$

Continuity of temperature at $\lambda=0$ requires $g=G-CL_i$.

For the flux, the outward normal has components $n_j=x_j/(a_j^2\sqrt h)$, and $\partial_n\lambda=2/\sqrt h$. Since $F_i'(0)=-1/(2a_i^2)$,

$$\partial_n(x_iF_i)=n_iL_i-\frac{x_i}{a_i^2\sqrt h}=n_i(L_i-1).$$

The factor $n_i$ is common to every flux term, so one condition serves the whole surface:

$$k_m\,[G-C(L_i-1)]=k_p\,g .$$

With $G-CL_i=g$ this becomes $k_m(g+C)=k_pg$, hence $C=(k_p-k_m)g/k_m$ and

$$\boxed{\frac gG=\frac{k_m}{k_m+L_i(k_p-k_m)}}$$

This solution is unique. The difference $w$ of two solutions that both tend to $Gx_i$ satisfies $\int k|\nabla w|^2\,dV=0$, because $w=O(1/r)$ makes the surface term at infinity vanish. Thus $w$ is constant, and its decay makes it zero. By linearity, a remote gradient in any direction is treated component by component.

**Beside "the factors add to one": a total derivative.** Since $d(1/\Delta)/ds=-\frac{1}{2\Delta}\sum_i 1/(s+a_i^2)$,

$$\sum_iL_i=-a_1a_2a_3\int_0^\infty\frac{d}{ds}\frac1\Delta\,ds=\frac{a_1a_2a_3}{\Delta(0)}=1 .$$

**Beside "for a dilute mixture": what is averaged.** Let inclusions of equal shape fill the volume fraction $f$. Averaging Fourier's law over the sample gives

$$\langle\mathbf q\rangle=-k_m\langle\nabla T\rangle-f(k_p-k_m)\langle\nabla T\rangle_p ,$$

where the subscript $p$ marks an average over the inclusions. The dilute premise is that each inclusion responds as if alone in a remote gradient $\langle\nabla T\rangle$. The effective conductivity, defined by $\langle\mathbf q\rangle=-\mathbf K\langle\nabla T\rangle$, then has for aligned inclusions the principal values

$$\frac{K_{ii}}{k_m}=1+f\,\frac{k_p-k_m}{k_m+L_i(k_p-k_m)} .$$

For random orientation, the averaged response tensor is unchanged by any rotation, so it is a multiple of the unit tensor. Rotation preserves the trace, so that multiple is one third of the trace:

$$\boxed{\frac k{k_m}=1+\frac f3\sum_{i=1}^3\frac{k_p-k_m}{k_m+L_i(k_p-k_m)}}$$

**Beside "for needles and discs": one integral, two branches.** Let a spheroid have semi-axis $p$ times its equatorial radius along its symmetry axis $z$. Needles have $p\gg1$ and discs have $p\ll1$. Scaling $s$ by the squared equatorial radius and setting $w=\sqrt{s+p^2}$ gives

$$L_z=\frac p2\int_0^\infty\frac{ds}{(s+1)(s+p^2)^{3/2}}=p\int_p^\infty\frac{dw}{w^2(w^2+1-p^2)} .$$

For $p>1$ put $q=\sqrt{p^2-1}$. Partial fractions, with $(p+q)(p-q)=1$, give

$$L_z=\frac1{q^2}\left[\frac pq\ln(p+q)-1\right]\simeq\frac{\ln 2p-1}{p^2}\quad(p\to\infty),$$

because $q/p\to1$ with a correction of order $p^{-2}$.

For $p<1$ put $r=\sqrt{1-p^2}$. The same step gives

$$L_z=\frac1{r^2}\left[1-\frac pr\arccos p\right]\simeq1-\frac{\pi p}2\quad(p\to0),$$

because $\arccos p\to\pi/2$. By symmetry and the sum rule, $L_x=L_y=(1-L_z)/2$.

**Beside "let the crack close": keep the small denominator.** A penny crack of radius $a$ and central half-opening $c=pa$ has volume $\frac43\pi a^3p$. With $n$ cracks per volume, $f=\frac43\pi na^3p$, which vanishes as $p\to0$. For heat flow across the crack, however, the denominator is

$$k_m(1-L_z)+L_zk_p\simeq\frac{\pi p}{2}k_m+k_p ,$$

which can vanish equally fast. Let $k_p/k_m$ go to zero with $p$ while

$$\beta=\frac{2k_p}{\pi p\,k_m}$$

stays fixed. The two factors of $p$ cancel, and for cracks aligned normal to $z$

$$\frac{K_{zz}}{k_m}=1-\frac{8}{3}\,\frac{na^3}{1+\beta},\qquad \frac{K_{xx}}{k_m}=\frac{K_{yy}}{k_m}=1 .$$

The in-plane values follow because their denominators tend to $k_m$ while $f\to0$. Random orientation takes one third of the $z$ term. For insulating cracks, $\beta=0$, this is

$$\boxed{\frac k{k_m}=1-\frac89\,na^3}$$

The order of limits matters: if $p\to0$ at fixed $k_p>0$, then $\beta\to\infty$ and the crack ceases to impede the heat.

**Beside the worked example: a plasma-sprayed zirconia coating.** Consider a model coating on the wall of a wafer-processing chamber, with interlamellar cracks parallel to the wall and $z$ along the coating normal. All input values are assumed: solid conductivity $k_m=$ 2 W/(m K), gap conductivity $k_p=$ 0.005 W/(m K), crack radius $a=$ 10 µm, central half-opening $c=$ 0.05 µm, and crack density $n=$ 5 × 10¹³ m⁻³.

These give $p=$ 0.00500, $na^3=$ 0.0500, a pore fraction $f=$ 0.00105 and $\beta=$ 0.318. The crack limit then gives

- a fractional loss of through-thickness conductivity of 0.101, so $K_{zz}=$ 1.80 W/(m K);
- a loss of 0.102 if the spheroid formula is kept at finite $p$, which agrees with the limit within one percent;
- a loss of 0.133 if the gaps are insulating, so $K_{zz}=$ 1.73 W/(m K);
- a loss of 0.0444 if the insulating cracks are randomly oriented instead.

Spherical pores, $L_i=1/3$, with the same $f$ and $k_p$ would cause a loss of 0.00156. In this model the aligned cracks therefore reduce the through-thickness conductivity 65 times as much as spheres of equal total volume.